# Final precursor uptake when molecules consume one or two hydroxyls, part 2

A precursor vapour attaches to a hydroxyl-covered surface by reacting with one hydroxyl or with two. Each event adds one molecule, and each hydroxyl consumed releases one ligand as by-product. For titanium tetrachloride:

$$
\mathrm{OH}+\mathrm{TiCl_4}\rightarrow \mathrm{O\,TiCl_3}+\mathrm{HCl},
$$

$$
2\,\mathrm{OH}+\mathrm{TiCl_4}\rightarrow \mathrm{O_2\,TiCl_2}+2\,\mathrm{HCl}.
$$

Let $h$ be the remaining hydroxyl fraction, $u$ the number of attached molecules per initial hydroxyl, and $U$ its value after complete consumption. At the start $h=1$ and $u=0$. Per initial hydroxyl, single events occur at rate $k_1h$ and pair events at rate $k_2h^2$; both coefficients have the unit of inverse time, and $r=k_2/k_1$.

The well-mixed model assumes equivalent, well-mixed hydroxyls and irreversible attachment. Attached molecules neither block nor consume further hydroxyls. It gives

$$
U=\frac12+\frac{\ln(1+2r)}{4r}.
$$

Both rates are proportional to the precursor pressure, which therefore cancels from $du/dh$ (part (b)): $U$ does not depend on the pulse shape. At constant pressure, the time to reach $h$ is

$$
t(h)=\frac1{k_1}\ln\frac{1+2rh}{h(1+2r)}.
$$

For $2k_2h/k_1\ll1$, the uptake missed by stopping at $h$ is

$$
U-u(h)\approx h-\frac{k_2h^2}{2k_1}. \tag{9}
$$

The final numbers of singly and doubly bound molecules per initial hydroxyl, $m$ and $b$, are

$$
b=1-U,\qquad m=2U-1. \tag{10}
$$

After complete consumption, the average by-product per attached molecule is $1/U$, so measuring it gives $U$ if no hydroxyls remain and no other reaction releases the same by-product (part (d)).

The initial hydroxyl density per area is $N_0$. With pair events at rate $\kappa N^2$ per area, where $N=N_0h$, the pair coefficient is $k_2=\kappa N_0$. The uptakes computed for different densities hold $\kappa/k_1=0.5\ \mathrm{nm^2}$ fixed.

### (g) Titanium tetrachloride on silica

**Take silica with 1.0 hydroxyl per $\mathrm{nm^2}$, exposed to TiCl$_4$ at 473 K and 0.10 Torr. Use $k_2/k_1=0.50$ and a probability of 0.001 that a molecule striking the fresh surface attaches. Find the titanium density, the chlorine left, the mass gain and the time for 99% hydroxyl consumption.**

**Solution.** The rate ratio and the reaction probability are round model choices. With $r=0.50$ the logarithm is $\ln2=0.6931$, and

$$
U=0.5+\frac{0.6931}{4\times0.50}=0.8466 .
$$

The titanium density is therefore $0.85\ \mathrm{nm^{-2}}$. Per initial hydroxyl, $m=0.693$ molecules are singly bound and $b=0.153$ are doubly bound. The HCl released per titanium is $1/0.8466=1.18$, which leaves $4-1.18=2.82$ chlorine atoms per titanium.

The net mass gain is the mass of precursor attached minus the mass of HCl released. With molar masses of 189.667 and 36.458 g/mol, it is, per mole of initial hydroxyls,

$$
0.8466\times189.667-36.458=124.1\ \mathrm{g/mol}.
$$

One hydroxyl per $\mathrm{nm^2}$ is $10^{14}$ per $\mathrm{cm^2}$. Dividing by the Avogadro constant and converting grams to nanograms gives

$$
\Delta M=\frac{10^{14}\times124.1\times10^9}{6.022\times10^{23}}
=20.6\ \mathrm{ng/cm^2}.
$$

For the rates, the number of molecules striking unit area per unit time is needed. For a dilute gas with molecular mass $M_m$ it is

$$
F=\frac{P}{\sqrt{2\pi M_mk_BT}}
=1.173\times10^5\ \mathrm{nm^{-2}\,s^{-1}} .
$$

On the fresh surface, attachment events occur at rate $N_0(k_1+k_2)$ per area. The attachment probability $s_0$ is this rate divided by $F$. Since $k_2=rk_1$,

$$
k_1=\frac{s_0F}{N_0(1+r)}
=\frac{0.001\times1.173\times10^5}{1.0\times1.5}\ \mathrm{s^{-1}}
=78.2\ \mathrm{s^{-1}},
$$

and $k_2=39.1\ \mathrm{s^{-1}}$. At 99% consumption $h=0.01$, so

$$
t=\frac1{78.2\ \mathrm{s^{-1}}}\ln\frac{1.01}{0.01\times2}
=50\ \mathrm{ms}.
$$

This is the time at full pressure on a flat surface. It does not include gas delivery or diffusion into pores. A 50 ms pulse leaves a hydroxyl fraction of 0.0101 and gives an uptake of 0.8365. The shortfall from 0.8466 is 0.0101, equal to the remaining hydroxyl fraction at this precision, as equation (9) predicts.

### (h) Hydroxyls that cannot move

**The factor $h^2$ assumes mixing. Test it on a long chain of fixed hydroxyls, all present at the start. Each can react singly at rate $k_1$, and each neighbouring pair can react at rate $k_2$. Find the uptake without assuming mixing.**

**Solution.** A long chain has one neighbouring pair per site, so the initial pair-event rate per hydroxyl is $k_2$, the same as in the well-mixed model. Let $E_n$ be the probability that $n$ chosen consecutive sites all still carry hydroxyls. Such a run can be broken in three ways:

- any of its $n$ members reacts singly;
- any of its $n-1$ internal pairs reacts;
- either end member reacts with its outer neighbour, which requires $n+1$ consecutive hydroxyls.

Therefore

$$
\frac{dE_n}{dt}=-[nk_1+(n-1)k_2]E_n-2k_2E_{n+1}. \tag{16}
$$

Each equation refers to a longer run. Try $E_n=h\phi^{n-1}$, where $\phi$ is the probability that the next site still carries a hydroxyl, given that the present one does. Dividing equation (16) by $E_n$ gives

$$
\frac{\dot h}{h}+(n-1)\frac{\dot\phi}{\phi}
=-nk_1-(n-1)k_2-2k_2\phi .
$$

For $n=1$ this is $\dot h/h=-k_1-2k_2\phi$. Subtracting it from the equation for general $n$ leaves

$$
(n-1)\frac{\dot\phi}{\phi}=-(n-1)(k_1+k_2).
$$

The same function $\phi$ satisfies the equations for all $n$, so the trial form is a solution. It also meets the initial condition $E_n=1$ when $h=\phi=1$. Hence

$$
\phi=e^{-(k_1+k_2)t}. \tag{17}
$$

Integrating $\dot h/h$ with this $\phi$ gives

$$
h=\exp\left[-k_1t-\frac{2k_2(1-\phi)}{k_1+k_2}\right].
$$

Pair events occur at rate $k_2E_2=k_2h\phi$, and the uptake is

$$
U_{\rm chain}=\int_0^\infty h\,(k_1+k_2\phi)\,dt . \tag{18}
$$

Mixing would require $\phi=h$. The ratio of the two is instead

$$
\frac{\phi}{h}=\exp\left[-k_2t+\frac{2k_2(1-\phi)}{k_1+k_2}\right].
$$

At short times $1-\phi\approx(k_1+k_2)t$, and the exponent is $+k_2t$. Neighbours are then more often present than mixing would suggest, because pair reactions remove adjacent hydroxyls together and leave others undisturbed. At long times the exponent tends to minus infinity, and the survivors are isolated. The two deviations have opposite effects on the number of pair events.

For $k_2/k_1=3$, equation (18) gives 0.6656, compared with 0.6622 for the well-mixed law. The net difference is 0.5% of the latter. A simulation of 100,000 fixed sites gave 0.6643. The standard deviation for this number of sites is 0.0008, so the value is consistent with the chain result. For this chain at this rate ratio, fixed positions therefore cause only a small error. The two deviations nearly cancel here: the chain uptake is below the well-mixed value by 0.7% at $r=1$ and by 0.3% at $r=2$, and above it by 2.0% at $r=5$ and by 4.6% at $r=10$. The error can be much larger when many hydroxyls have no partner within reach. The close agreement does not extend to dominant pair reactions. For $k_2/k_1\to\infty$, a fraction $e^{-2}=0.135$ of the hydroxyls is left without neighbours and must react singly, so $U_{\rm chain}$ tends to $(1+e^{-2})/2=0.568$ instead of $1/2$.

Many possible partners bring fixed hydroxyls close to the well-mixed result. With 20,000 randomly placed hydroxyls, a mean of 60 partners each and the same rate ratio, one simulation gave 0.6617. Single runs of this size scatter by about 0.001, and their mean is about 0.664, within 0.3% of the well-mixed value and slightly above it.

### (i) How far the silica example can be trusted

**Estimate the effects of fixed random positions, crowding, later reaction of singly bound species, and a higher temperature. Which matters most?**

**Solution.** Each estimate starts from the example of part (g), with $U=0.8466$, and percentages are relative to that value.

*Fixed random positions.* Let two hydroxyls react as a pair only if they lie within $a=0.50$ nm. For random positions the mean number of partners is

$$
z=\pi a^2N_0=0.785 .
$$

The chance of having none is $e^{-z}=0.456$. Nearly half of the hydroxyls can react only singly.

Give each available pair the rate $w$. There are $z/2$ pairs per hydroxyl, so the initial pair-event rate matches the well-mixed model if $w=2k_2/z=1.27k_1$. A pair disappears at least at rate $2k_1+w$, since either member can react singly or both can react together. Its chance of surviving to time $t$ is at most $e^{-(2k_1+w)t}$. The number of pair events per initial hydroxyl therefore obeys

$$
b\le k_2\int_0^\infty e^{-(2k_1+w)t}\,dt
=\frac{k_2}{2k_1+w}=0.1528 .
$$

This is slightly below the well-mixed value of 0.1534, so the uptake must be higher than in the well-mixed model. Competition for shared partners lowers $b$ further. Simulation of five surfaces with 20,000 hydroxyls each gives $U=0.885$, an increase of 4.6%. The standard error of this five-surface mean is about 0.001.

*Crowding.* Now let each attached titanium close all hydroxyls within 0.60 nm to further reaction. The titanium is placed at the hydroxyl for a single event and midway between the two for a pair event. On the same random surfaces the uptake falls to 0.631, with a standard error of about 0.001, and 28% of the hydroxyls remain. The uptake is about one quarter below the well-mixed value. This figure includes the effect of fixed positions; relative to the same surfaces without crowding the drop is 29%.

The by-product per attached titanium hardly reveals this change. The consumed fraction is 0.72, so the HCl released per titanium is $0.72/0.631=1.14$, compared with 1.18 in the well-mixed model. Inferring the uptake from $1/1.14$ would give 0.88, far above the actual 0.631 of this model. The inference in part (d) fails because it assumes that no hydroxyls remain. An independent measurement of the titanium density or of the remaining hydroxyls is needed.

The result also depends on the arrangement. On a square array with one hydroxyl per $\mathrm{nm^2}$, the nearest distance is 1 nm. This exceeds both the pair reach and the crowding distance, so every hydroxyl reacts singly and $U=1$. The random surface is a rough model, not a bound for real silica.

*Later closing.* A singly bound molecule may react with another hydroxyl. This consumes a hydroxyl without adding a molecule. If it occurs at rate $k_3hm$, where $m$ is now the singly bound number at time $t$, the balances become

$$
\dot h=-k_1h-2k_2h^2-k_3hm,\qquad
\dot m=k_1h-k_3hm,
$$

while $\dot u=k_1h+k_2h^2$ is unchanged. The closing reaction needs no gas molecule, so $k_3$ does not scale with pressure. The cancellation in part (b) then fails.

With the assumed value $k_3/k_1=0.10$ at 0.10 Torr, the uptake is 0.8265, a reduction of 2.4%. At 0.01 Torr, $k_1$ and $k_2$ are ten times smaller while $k_3$ is unchanged. The uptake after complete consumption is then 0.721, a reduction of 15%. In this model, a slower dose leaves more time for closing and attaches less precursor.

*Temperature.* Suppose that the pair reaction has a barrier 0.10 eV higher than the single reaction, with the prefactors and the initial hydroxyl density held fixed. Heating from 473 K to 523 K changes the ratio to

$$
r=0.50\exp\left[\frac{0.10\ \mathrm{eV}}{k_B}
\left(\frac1{473\ \mathrm K}-\frac1{523\ \mathrm K}\right)\right]
=0.632 .
$$

The uptake becomes 0.823, a reduction of 2.8%. The sign would reverse if the pair reaction had the lower barrier.

*Comparison with the real case.* Silica heated strongly before the dose keeps roughly one or two hydroxyls per $\mathrm{nm^2}$, so the chosen density is in a realistic range. The temperature and pressure are also plausible for a deposition process. The rate ratio, reaction probability, closing rate and barrier difference are assumptions, and the calculated 50 ms should not be read as a measured saturation time. Real hydroxyls have particular positions, and attached TiCl$_3$ groups occupy space. Heating removes neighbouring hydroxyls by condensation, so close pairs are likely rarer on such silica than on a random surface. Reaction with siloxane bridges and re-adsorption of HCl are not included in any of the estimates. Of the effects estimated at 0.10 Torr, crowding is the largest, at about one quarter of the uptake. This ranking rests on the assumed crowding distance of 0.60 nm; the net change from the well-mixed value is about $-34\%$ at 0.70 nm, $-10\%$ at 0.40 nm, $-4\%$ at 0.30 nm, which is the size of the other effects, and close to zero at 0.20 nm. For this surface the well-mixed value of 0.85 titanium per $\mathrm{nm^2}$ is a reference for judging these effects, not a prediction accurate to a few per cent.

The numerical output lists the inputs and the main results.

## Computed results

```
TESTS, uptake per initial OH
well-mixed events, k2/k1=3: 0.6612
formula, k2/k1=3: 0.6622
chain simulation, k2/k1=3: 0.6643
chain exact, k2/k1=3: 0.6656
fixed sites, 60 mean partners: 0.6617
FORMULA TABLE
k2/k1=0.01: U=0.9951
k2/k1=0.1: U=0.9558
k2/k1=1: U=0.7747
k2/k1=10: U=0.5761
k2/k1=100: U=0.5133
EXAMPLE INPUTS: TiCl4 on silica
initial OH density: 1.0 /nm2
k2/k1: 0.50
temperature: 473 K
pressure: 0.10 Torr
initial reaction probability: 0.0010
TiCl4 molar mass: 189.667 g/mol
HCl molar mass: 36.458 g/mol
EXAMPLE RESULTS
logarithm ln(1+2k2/k1): 0.6931
final uptake per initial OH: 0.8466
Ti density: 0.8466 /nm2
singly bound Ti per initial OH: 0.6931
doubly bound Ti per initial OH: 0.1534
HCl released per Ti: 1.1812
Cl retained per Ti: 2.8188
net mass gain: 20.61 ng/cm2
precursor flux: 1.1728e+05 /(nm2 s)
k1: 78.19 /s
k2: 39.09 /s
time to 1 percent OH left: 50.16 ms
UPTAKE AT OTHER OH DENSITIES, same areal pair coefficient
OH=0.5 /nm2: U=0.9055, Ti=0.4527 /nm2
OH=2.0 /nm2: U=0.7747, Ti=1.5493 /nm2
OH=4.0 /nm2: U=0.7012, Ti=2.8047 /nm2
NEGLECTED EFFECTS, same example
pair reach: 0.50 nm
mean partners in reach: 0.785
OH without partner: 0.456
fixed-site uptake: 0.8854 +/- 0.0004
crowding distance: 0.60 nm
crowded uptake: 0.6307 +/- 0.0008
crowded OH left: 0.2800
late closing coefficient/k1 at 0.1 Torr: 0.10
uptake with late closing, 0.1 Torr: 0.8265
uptake with late closing, 0.01 Torr: 0.7209
pulse length: 50 ms
OH left after pulse: 0.0101
uptake after pulse: 0.8365
assumed barrier difference: 0.10 eV
k2/k1 at 523 K: 0.6322
uptake at 523 K: 0.8232
```
